# Singlet and triplet exchange-correlation kernels of a closed shell

Q: You have a closed-shell molecule and a functional coded for the total density. I would differentiate it twice, put the result into the linear-response equations, and read off the excitations. Why should spin enter, when the ground state has none?

A: Because a perturbation or an excitation can move the two spin densities differently, even if they start out equal. We therefore need the energy as a functional of both:

\[
f_{\sigma\tau}(\mathbf r,\mathbf r')=\left.\frac{\delta^2E_{xc}}{\delta n_\sigma(\mathbf r)\,\delta n_\tau(\mathbf r')}\right|_{n_\uparrow=n_\downarrow=n/2}.
\]

I use Hartree atomic units, real orbitals and collinear spin, and I take the kernel to be independent of frequency (the adiabatic approximation). The functional is semilocal and twice differentiable at zero polarization. Exchanging the two spin labels does not change the energy, so at the closed-shell density \(f_{\uparrow\uparrow}=f_{\downarrow\downarrow}\) and \(f_{\uparrow\downarrow}=f_{\downarrow\uparrow}\). Two independent functions remain.

Q: Two functions, but I have one second derivative. Which one is it?

A: Use \(n=n_\uparrow+n_\downarrow\) and \(m=n_\uparrow-n_\downarrow\), so that \(n_\uparrow=(n+m)/2\) and \(n_\downarrow=(n-m)/2\). The chain rule gives

\[
\frac{\delta}{\delta n}=\frac12\left(\frac{\delta}{\delta n_\uparrow}+\frac{\delta}{\delta n_\downarrow}\right),\qquad
\frac{\delta}{\delta m}=\frac12\left(\frac{\delta}{\delta n_\uparrow}-\frac{\delta}{\delta n_\downarrow}\right).
\]

Apply these twice at \(m=0\):

\[
\frac{\delta^2E_{xc}}{\delta n\,\delta n'}=\tfrac14(f_{\uparrow\uparrow}+f_{\uparrow\downarrow}+f_{\downarrow\uparrow}+f_{\downarrow\downarrow})=\tfrac12(f_{\uparrow\uparrow}+f_{\uparrow\downarrow})\equiv f^S,
\]
\[
\frac{\delta^2E_{xc}}{\delta m\,\delta m'}=\tfrac14(f_{\uparrow\uparrow}-f_{\uparrow\downarrow}-f_{\downarrow\uparrow}+f_{\downarrow\downarrow})=\tfrac12(f_{\uparrow\uparrow}-f_{\uparrow\downarrow})\equiv f^T.
\]

The mixed derivative is \(\tfrac14(f_{\uparrow\uparrow}-f_{\uparrow\downarrow}+f_{\downarrow\uparrow}-f_{\downarrow\downarrow})=0\). Your unpolarized functional gives \(f^S\). The inverse relations are \(f_{\uparrow\uparrow}=f^S+f^T\) and \(f_{\uparrow\downarrow}=f^S-f^T\).

Q: The superscripts claim that these belong to singlets and triplets. So far they are just derivatives.

A: Then let us derive the response equations. Let \(i,j\) be occupied and \(a,b\) empty orbitals, with gaps \(\Delta_{ia}=\varepsilon_a-\varepsilon_i\). A potential \(v_\sigma e^{-i\omega t}\) plus its complex conjugate mixes empty orbitals into each occupied one:

\[
\psi_{i\sigma}=e^{-i\varepsilon_it}\Big[\phi_i+\sum_a\big(X_{ia\sigma}e^{-i\omega t}+Y^*_{ia\sigma}e^{i\omega t}\big)\phi_a\Big].
\]

Mixing among occupied orbitals leaves the density unchanged and can be dropped. Insert this into the time-dependent Kohn-Sham equation and match the two frequencies:

\[
(\Delta-\omega)X=-v,\qquad(\Delta+\omega)Y=-v,
\]

where \(v\) stands for the element \(\langle\phi_i|v_\sigma|\phi_a\rangle\). The density change at \(e^{-i\omega t}\) is \(\sum_{ia}P_{ia\sigma}\phi_i\phi_a\) with \(P=X+Y\). Adding the two solutions gives

\[
P=-v\left(\frac1{\Delta-\omega}+\frac1{\Delta+\omega}\right)=-\frac{2\Delta\,v}{\Delta^2-\omega^2}.
\]

The potential \(v\) contains the external part and the part induced by the density change, so \(v=v^{\rm ext}+KP\), with

\[
K_{ia\sigma,jb\tau}=(ia|jb)+(ia|f_{\sigma\tau}|jb).
\]

Here \((ia|jb)\) is the Coulomb integral between the products \(\phi_i\phi_a\) and \(\phi_j\phi_b\), and \((ia|f|jb)\) has \(f\) in place of \(1/|\mathbf r-\mathbf r'|\).

An excitation is a solution without an external field: \((\Delta^2-\omega^2)P+2\Delta KP=0\). Put \(P=\sqrt\Delta\,F\) and divide by \(\sqrt\Delta\):

\[
\sqrt\Delta\,(\Delta+2K)\sqrt\Delta\,F=\omega^2F.
\]

This is the Casida equation, still with both spins in it.

Q: And the spins separate?

A: Yes. The equal gaps and the spin symmetry of \(K\) allow solutions with \(P_\uparrow=P_\downarrow\) or \(P_\uparrow=-P_\downarrow\). In the equation for spin up, \(K_{\uparrow\uparrow}P_\uparrow+K_{\uparrow\downarrow}P_\downarrow\) becomes \((K_{\uparrow\uparrow}\pm K_{\uparrow\downarrow})P_\uparrow\). Hence

\[
K^S_{ia,jb}=2(ia|jb)+2(ia|f^S|jb),\qquad K^T_{ia,jb}=2(ia|f^T|jb).
\]

The Coulomb integral is the same for every spin pair, so it doubles in the sum and cancels in the difference. Physically, in the minus combination the first-order changes of the two spin densities cancel, so the oscillating total density is zero and produces no Hartree field.

The plus combination promotes both spins with the same amplitude. Its excitation operator is unchanged by a spin rotation, so acting on a singlet it gives a singlet. The minus operator is the \(M_S=0\) component of a spin vector and gives a triplet. The partners with \(M_S=\pm1\) have the same energy if the functional is extended to general spin directions in a way that is rotation-invariant and twice differentiable in the magnetization vector at zero. A local functional of \(|\mathbf m|\) meets this condition. A gradient functional evaluated with \(|\mathbf m|\) and \(\nabla|\mathbf m|\) in general does not, because its second-order energy is not a quadratic form in \(\mathbf m\).

Q: You said one derivative is missing. Yet I am told that exchange contributes equally to both channels. If that is so, exchange alone would never need the missing derivative.

A: That is right, and it limits the claim about missing information. The exchange energy of a Slater determinant is

\[
E_x=-\frac12\sum_\sigma\iint\frac{|\gamma_\sigma(\mathbf r,\mathbf r')|^2}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r',
\]

where \(\gamma_\sigma\) is the density matrix of spin \(\sigma\). Each term involves one spin, so as a density functional \(E_x[n_\uparrow,n_\downarrow]=G[n_\uparrow]+G[n_\downarrow]\). For a closed shell \(E_x[n]=2G[n/2]\), which means \(G[\rho]=\tfrac12E_x[2\rho]\), and therefore

\[
E_x[n_\uparrow,n_\downarrow]=\tfrac12E_x[2n_\uparrow]+\tfrac12E_x[2n_\downarrow].
\]

The mixed derivative vanishes: \(f_{x,\uparrow\downarrow}=0\). Each derivative with respect to \(n_\uparrow\) brings a factor 2 from the argument, so \(f_{x,\uparrow\uparrow}=\tfrac12\cdot4\,\delta^2E_x[n]/\delta n\,\delta n'\). It follows that

\[
f_x^S=f_x^T=\tfrac12f_{x,\uparrow\uparrow}=\frac{\delta^2E_x[n]}{\delta n\,\delta n'}.
\]

An approximate exchange functional shares this property when it is built to obey the same spin scaling.

Q: Give me a case I can evaluate by hand.

A: Local exchange has the energy density \(-\tfrac34(3/\pi)^{1/3}n^{4/3}\). Two differentiations bring down \(\tfrac43\cdot\tfrac13\), so

\[
f_x^S=f_x^T=-\tfrac13\left(\frac3\pi\right)^{1/3}n^{-2/3}\,\delta(\mathbf r-\mathbf r').
\]

For a uniform gas with \(r_s=2\) bohr, \(n=0.02984\) bohr\(^{-3}\), and the factor in front of the delta function is \(-3.412\) hartree bohr\(^3\) in both channels.

Q: Then why not do the same with correlation: take the unpolarized functional, scale the spins, and differentiate?

A: Because correlation also couples electrons of opposite spin, and \(E_c\) is not a sum of one functional for each spin. More strongly, no procedure can recover the triplet kernel from \(E_c[n]\) alone. Take any smooth function \(c(n)\) and define

\[
\tilde E_c[n,m]=E_c[n,m]+\int c(n)\,m^2\,d\mathbf r .
\]

At \(m=0\) the added energy vanishes. So do its first derivatives, \(c'(n)m^2\) and \(2c(n)m\), and its second derivative with respect to \(n\), \(c''(n)m^2\). The ground state of the restricted calculation, its orbitals and its singlet kernel stay the same. The second derivative with respect to \(m\), however, is \(2c(n)\), so

\[
\tilde f_c^T=f_c^T+2c(n)\,\delta(\mathbf r-\mathbf r').
\]

The same-spin derivative rises by \(2c\), the opposite-spin derivative falls by \(2c\), and their sum does not notice. One further piece of information is needed: \(f_{c,\uparrow\downarrow}\), or equivalently \(f_{c,\uparrow\uparrow}\) or \(f_c^T\).

Q: That is a mathematician's functional. Do published ones differ in this way?

A: Two forms of the Vosko-Wilk-Nusair local correlation do, VWN1 and VWN5. For a local functional write the energy density as \(n\,\varepsilon_c(n,\zeta)\) with \(\zeta=m/n\). At fixed \(n\), each derivative with respect to \(m\) is \(1/n\) times one with respect to \(\zeta\), so

\[
f_c^T=\frac1n\left.\frac{\partial^2\varepsilon_c}{\partial\zeta^2}\right|_{\zeta=0}\delta(\mathbf r-\mathbf r').
\]

The triplet kernel measures the curvature of the correlation energy against polarization. VWN1 interpolates between the unpolarized energy \(\varepsilon_P\) and the fully polarized energy \(\varepsilon_F\):

\[
\varepsilon_c=\varepsilon_P+(\varepsilon_F-\varepsilon_P)g(\zeta),\qquad
g=\frac{(1+\zeta)^{4/3}+(1-\zeta)^{4/3}-2}{2(2^{1/3}-1)}.
\]

Each power contributes \(\tfrac43\cdot\tfrac13=\tfrac49\) to the second derivative at zero, so \(g''(0)=4/[9(2^{1/3}-1)]=1.7099\). At \(r_s=2\) bohr, with energies in hartree per electron,

\[
f_c^T:\quad\frac{1.7099\,[-0.02386-(-0.04478)]}{0.02984}\approx1.199\ \text{hartree bohr}^3.
\]

VWN5 has the same energies at \(\zeta=0\) and \(\zeta=1\) but sets the curvature at \(\zeta=0\) separately. It gives 1.007 hartree bohr\(^3\). Both have \(f_c^S=-0.246\) hartree bohr\(^3\). Even the two end points together therefore do not settle the triplet kernel.

Q: The signs differ between the channels. Is that reasonable?

A: In this gas, yes. The correlation energy is less negative at full polarization than at none, and both forms rise with \(\zeta^2\) from the unpolarized state. Polarizing the gas costs correlation energy, which makes \(f_c^T\) positive. Exchange favours polarization, which makes \(f_x^T\) negative. With VWN5 the correlation term cancels about 30% of the exchange term in the triplet channel, while in the singlet channel it adds about 7% to it.

Q: All this is for local functionals. With density gradients the kernel is no longer a function times a delta function. Do the combinations survive?

A: The definitions of \(f^S\) and \(f^T\) did not assume locality, but the working formulas need care. Let the energy density be \(e(n_\uparrow,n_\downarrow,\gamma_{\uparrow\uparrow},\gamma_{\uparrow\downarrow},\gamma_{\downarrow\downarrow})\), where now \(\gamma_{\sigma\tau}=\nabla n_\sigma\cdot\nabla n_\tau\). Subscripts on \(e\) denote partial derivatives. For the triplet, change the densities by \(tu\) and \(-tu\), and put \(w=\nabla n\cdot\nabla u\). Since \(\nabla n_\sigma=\tfrac12\nabla n\) at \(t=0\),

\[
\gamma_{\uparrow\uparrow}=\tfrac14|\nabla n|^2+tw+t^2|\nabla u|^2,\qquad
\gamma_{\downarrow\downarrow}=\tfrac14|\nabla n|^2-tw+t^2|\nabla u|^2,
\]
\[
\gamma_{\uparrow\downarrow}=\tfrac14|\nabla n|^2-t^2|\nabla u|^2 .
\]

The last one has no linear term, because its two contributions \(\pm\tfrac12tw\) cancel. The second derivative of \(e\) with respect to \(t\) has a part from products of first-order changes and a part from the second-order changes \(2|\nabla u|^2,\,2|\nabla u|^2,\,-2|\nabla u|^2\). Using spin symmetry to collect equal terms,

\[
\begin{aligned}
\frac{d^2e}{dt^2}={}&2(e_{\uparrow,\uparrow}-e_{\uparrow,\downarrow})u^2+4(e_{\uparrow,\gamma_{\uparrow\uparrow}}-e_{\uparrow,\gamma_{\downarrow\downarrow}})uw\\
&+2(e_{\gamma_{\uparrow\uparrow},\gamma_{\uparrow\uparrow}}-e_{\gamma_{\uparrow\uparrow},\gamma_{\downarrow\downarrow}})w^2+(4e_{\gamma_{\uparrow\uparrow}}-2e_{\gamma_{\uparrow\downarrow}})|\nabla u|^2.
\end{aligned}
\]

In terms of kernels the integral of this is \(\iint u(f_{\uparrow\uparrow}+f_{\downarrow\downarrow}-2f_{\uparrow\downarrow})u'=2\iint u(f_{\uparrow\uparrow}-f_{\uparrow\downarrow})u'\), twice what \(K^T\) contains. Halve it, and replace the squares by symmetric products of \(u=\phi_i\phi_a\) and \(u'=\phi_j\phi_b\):

\[
\begin{aligned}
K^T=\int\big[&(e_{\uparrow,\uparrow}-e_{\uparrow,\downarrow})uu'+(e_{\uparrow,\gamma_{\uparrow\uparrow}}-e_{\uparrow,\gamma_{\downarrow\downarrow}})(uw'+wu')\\
&+(e_{\gamma_{\uparrow\uparrow},\gamma_{\uparrow\uparrow}}-e_{\gamma_{\uparrow\uparrow},\gamma_{\downarrow\downarrow}})ww'+(2e_{\gamma_{\uparrow\uparrow}}-e_{\gamma_{\uparrow\downarrow}})\nabla u\cdot\nabla u'\big]d\mathbf r.
\end{aligned}
\]

Q: And the singlet needs just the unpolarized energy density?

A: Yes. Call it \(\bar e(n,\gamma)\) with \(\gamma=|\nabla n|^2\). Both spin densities change by \(tu\), so \(n\) changes by \(2tu\) and \(\gamma\) by \(4tw+4t^2|\nabla u|^2\). The second derivative is

\[
4\bar e_{nn}u^2+16\bar e_{n\gamma}uw+16\bar e_{\gamma\gamma}w^2+8\bar e_\gamma|\nabla u|^2,
\]

and the same halving gives

\[
K^S_{xc}=\int\big[2\bar e_{nn}uu'+4\bar e_{n\gamma}(uw'+wu')+8\bar e_{\gamma\gamma}ww'+4\bar e_\gamma\nabla u\cdot\nabla u'\big]d\mathbf r.
\]

Q: These two do not look alike. Where is the equality for exchange?

A: Spin scaling doubles each density and quadruples each squared gradient:

\[
e_x=\tfrac12\bar e_x(2n_\uparrow,4\gamma_{\uparrow\uparrow})+\tfrac12\bar e_x(2n_\downarrow,4\gamma_{\downarrow\downarrow}).
\]

All derivatives that mix the spins vanish, as does \(e_{\gamma_{\uparrow\downarrow}}\). The four coefficients of \(K^T\) become \(\tfrac12\cdot2^2\bar e_{nn}=2\bar e_{nn}\), \(\tfrac12\cdot2\cdot4\,\bar e_{n\gamma}=4\bar e_{n\gamma}\), \(\tfrac12\cdot4^2\bar e_{\gamma\gamma}=8\bar e_{\gamma\gamma}\) and \(2\cdot\tfrac12\cdot4\,\bar e_\gamma=4\bar e_\gamma\). These are the singlet coefficients, term by term.

Q: Does gradient-corrected correlation simplify too?

A: PBE correlation does, in a different way. It depends on gradients through the total \(\gamma=\gamma_{\uparrow\uparrow}+2\gamma_{\uparrow\downarrow}+\gamma_{\downarrow\downarrow}\). Then \(e_{\gamma_{\uparrow\downarrow}}=2e_{\gamma_{\uparrow\uparrow}}\), so the last coefficient of \(K^T\) vanishes. The derivatives with respect to \(\gamma_{\uparrow\uparrow}\) and \(\gamma_{\downarrow\downarrow}\) are equal, so the middle two vanish as well. What remains is

\[
f_c^T=\tfrac12(e_{\uparrow,\uparrow}-e_{\uparrow,\downarrow})_\gamma\,\delta(\mathbf r-\mathbf r'),
\]

with the derivatives taken at fixed \(\gamma\). The reason is that a pure change of magnetization leaves \(n\), and hence \(|\nabla n|^2\), untouched. The factor still depends on the local gradient. LYP correlation lacks this property: at \(n=0.05\) bohr\(^{-3}\) and \(|\nabla n|=0.05\) bohr\(^{-4}\), its coefficient of \(\nabla u\cdot\nabla u'\) is 0.027 hartree bohr\(^5\), while that of PBE correlation is zero to the printed precision.

Q: Let me see an atom. If exchange enters both kernels equally, I expect it to shift the singlet and triplet energies equally.

A: It does not, and beryllium shows why. The calculation uses the def2-TZVPP basis, local exchange and VWN5 correlation. For the \(2s\to2p\) pair the orbital gap is \(\Delta=3.544\) eV. The diagonal elements are 3.664 eV for the Hartree term \(2(ia|ia)\), \(-1.489\) eV for exchange in either channel, and \(-0.159\) eV (singlet) or \(+0.563\) eV (triplet) for correlation. Keep just this pair, so that \(\omega^2=\Delta(\Delta+2K)\):

\[
K^S=3.664-1.489-0.159=2.016\ \text{eV},\quad
\omega_S=\sqrt{3.544\,(3.544+4.032)}\approx5.18\ \text{eV},
\]
\[
K^T=-1.489+0.563=-0.926\ \text{eV},\quad
\omega_T=\sqrt{3.544\,(3.544-1.852)}\approx2.45\ \text{eV}.
\]

Leave out the exchange element and the same formula gives 6.12 eV and 4.07 eV. With the orbitals and the gap held fixed, the exchange element thus lowers the singlet by about 0.9 eV and the triplet by about 1.6 eV. The two changes in \(\omega^2\) are equal in this one-pair model. The square root makes them unequal in \(\omega\).

Q: What do the other pairs do?

A: With all pairs in the basis the results are 5.06 eV and 2.38 eV. Both lie below the one-pair estimates, as they must: the lowest eigenvalue of a symmetric matrix cannot exceed any of its diagonal elements. These values belong to the def2-TZVPP basis. In a larger uncontracted basis (19 \(s\) and 12 \(p\) even-tempered shells, including diffuse ones) the gap is 3.50 eV, the singlet 4.82 eV and the triplet 2.36 eV, so the singlet moves by about 0.24 eV and the triplet by about 0.02 eV.

Q: Now the practical question. Suppose I use the unpolarized correlation kernel for the triplet anyway. Correlation is small.

A: The element would change from \(+0.563\) to \(-0.159\) eV, and it enters next to a large cancellation. In the one-pair model \(\Delta+2K\) falls from 1.69 eV to \(3.544-2(1.489+0.159)=0.25\) eV. With all pairs \(\omega^2\) drops from 5.67 to 0.285 eV\(^2\), so the triplet would appear at \(\sqrt{0.285}\approx0.53\) eV instead of 2.38 eV (0.48 eV instead of 2.36 eV in the larger basis). An element more negative by only about 0.04 eV would make \(\omega^2\) negative. The restricted reference would then be unstable against spin polarization within that kernel, and there would be no real excitation energy to report.

Q: And VWN1 in place of VWN5?

A: To the printed precision the total energy, the orbital gap and the singlet energy are the same. The triplet moves up by 0.14 eV, to 2.52 eV. This is the freedom in \(c(n)\) seen in an atom: no restricted ground-state or singlet result could have told the two functionals apart.

Q: Can the triplet kernel be checked without trusting any of these second derivatives?

A: Apply a weak static field \(+\lambda z\) to spin up and \(\pm\lambda z\) to spin down, and solve the unrestricted ground state self-consistently. That calculation contains no kernel. For the prediction, set \(\omega=0\) in the response equation: \(\Delta P=-2(v^{\rm ext}+KP)\), or \((\Delta+2K)P=-2\lambda z\), where \(z\) is now the vector of elements \(\langle\phi_i|z|\phi_a\rangle\). The induced moment, summed over spins with the signs of the field, is \(2z^{\mathsf T}P=-\alpha\lambda\), so

\[
\alpha=4\,z^{\mathsf T}(\Delta+2K)^{-1}z,
\]

with \(K^S\) for equal fields and \(K^T\) for opposite ones. For VWN5 the kernels give 42.51 and 164.69 bohr\(^3\), and the self-consistent calculations 42.51 and 164.67 bohr\(^3\). The digits serve the comparison within one basis; in the larger basis the kernel values are 43.8 and 166.3 bohr\(^3\). The spin response is the larger; for the \(2s\to2p\) pair the diagonal element of \(\Delta+2K\), the matrix that is inverted, is 1.69 eV in the triplet channel against about 7.6 eV in the singlet channel.

For PBE, which tests the gradient terms, the opposite-field values are 258.28 and 258.17 bohr\(^3\), a difference of about 0.05% of either. The difference comes from the finite field: it is 0.465, 0.117 and 0.029 bohr\(^3\) for \(\lambda=4\), 2 and \(1\times10^{-4}\) atomic units, falling as \(\lambda^2\), and the quoted value is for \(2\times10^{-4}\). In the larger basis the kernel value is 261.0 bohr\(^3\). The numerical check also solves the spin-resolved response problem without forming the two combinations, and finds the same low-lying spectrum.

Q: How far should I trust 2.38 eV as the triplet energy of beryllium?

A: As the answer of this model. PBE in the same basis gives 1.91 eV for the triplet and 5.12 eV for the singlet (1.89 and 4.89 eV in the larger basis), so the triplet depends strongly on the functional. The basis is finite, the functionals are approximate, and the adiabatic kernel leaves out memory and genuine double excitations.

The separation into two channels has conditions of its own. It fails for an open-shell reference, where \(f_{\uparrow\uparrow}\ne f_{\downarrow\downarrow}\) in general and the mixed \(n\)-\(m\) derivative no longer vanishes. Hybrids add orbital-dependent exchange terms that are not in the \(K\) used here. Within those limits, an unpolarized functional suffices for singlets and, if its exchange obeys the spin scaling, for the exchange part of triplets; the correlation part of triplets has to come from a functional that knows about spin.

## Calculated quantities

```
gas: r_s = 2.0 bohr, density n = 0.029842 bohr^-3
gas exchange: fS = -3.41184, fT = -3.41184 hartree bohr^3
   f_upup = -6.82367, f_updn = -0.00000 hartree bohr^3
gas VWN5 corr.: fS = -0.24598, fT = 1.00699 hartree bohr^3
   f_upup = 0.76101, f_updn = -1.25298 hartree bohr^3
gas VWN1 corr.: fS = -0.24598, fT = 1.19904 hartree bohr^3
   f_upup = 0.95305, f_updn = -1.44502 hartree bohr^3
gas corr. energy/electron: zeta=0 -0.044783, zeta=1 -0.023857 hartree
VWN1 interpolation curvature at zeta=0: 1.709921
test point: n = 0.05 bohr^-3, |grad n| = 0.05 bohr^-4
triplet grad u.grad u' coefficient: PBE corr. 0.00000, LYP corr. 0.02744 hartree bohr^5
Be atom, def2-TZVPP, 19 basis functions
VWN5: total energy -14.445701 hartree, 2s-2p gap 3.5436 eV
  2s2p elements (eV): Hartree 2(ia|ia) 3.6636, exchange S -1.4888, T -1.4888
  2s2p correlation elements: S -0.1592, T 0.5634 eV
  excitation energies: singlet 5.0583, triplet 2.3817 eV
  triplet omega^2: correct 5.6723, with unpolarized corr. kernel 0.2854 eV^2
  response to equal field: kernel 42.508, self-consistent 42.508 bohr^3
  response to opposite field: kernel 164.686, self-consistent 164.671 bohr^3
VWN1: total energy -14.445701 hartree, 2s-2p gap 3.5436 eV
  2s2p elements (eV): Hartree 2(ia|ia) 3.6636, exchange S -1.4888, T -1.4888
  2s2p correlation elements: S -0.1592, T 0.6546 eV
  excitation energies: singlet 5.0583, triplet 2.5228 eV
  triplet omega^2: correct 6.3648, with unpolarized corr. kernel 0.2854 eV^2
  response to equal field: kernel 42.508, self-consistent 42.508 bohr^3
  response to opposite field: kernel 147.688, self-consistent 147.679 bohr^3
PBE: total energy -14.628245 hartree, 2s-2p gap 3.6294 eV
  2s2p elements (eV): Hartree 2(ia|ia) 3.6670, exchange S -1.6085, T -1.6085
  2s2p correlation elements: S -0.0931, T 0.3535 eV
  excitation energies: singlet 5.1157, triplet 1.9055 eV
  triplet omega^2: correct 3.6308, with unpolarized corr. kernel 0.1408 eV^2
  response to equal field: kernel 41.878, self-consistent 41.878 bohr^3
  response to opposite field: kernel 258.283, self-consistent 258.166 bohr^3
VWN1 minus VWN5: singlet 0.0000 (magnitude), triplet 0.1412 eV
```
